# Vacuum field of a charged sheet, isolated and in periodic cells

## Problem

A flat sheet one layer thick carries \(n=10^{13}\) excess electrons per square centimetre. "Excess" means net charge: these electrons are not balanced by donors, a gate or any other positive charge. The sheet is surrounded by vacuum, no external field is applied, and the charge density is averaged over the electrons' motion.

(a) Find the direction and magnitude of the electric field in the vacuum on either side.

(b) An electronic-structure calculation repeats the sheet along its normal with period \(L\) and adds a uniform positive background to make each cell neutral. What field does it give 1 nm above the sheet for \(L=3\) nm and for \(L=10\) nm, and how is the isolated field recovered?

(c) Can an isolated sheet keep this charge? Take a barrier \(W=4\) eV from the Fermi level to the electron's potential energy just outside the sheet.

Where material sizes and masses are needed, use rough values for monolayer black phosphorus: thickness \(t=0.5\) nm, in-plane period \(a=0.44\) nm, and in-plane electron masses of 0.17 and 1.1 free-electron masses. The flake is a disc of radius \(R=1000\) nm at 300 K.

Let \(z\) be the height above the sheet, \(e>0\) the elementary charge, and \(E\) the field component along \(+z\). The surface charge density is \(\sigma=-en\), or \(-1.602\) µC/cm².

## First estimate by scaling

For a sheet much wider than \(z\), the available quantities are \(\sigma\), \(\varepsilon_0\) and \(z\). The ratio \(\sigma/\varepsilon_0\) is already a field. No dimensionless group can be formed from the three quantities, so \(z\) cannot enter, and

\[
|E|\sim\frac{en}{\varepsilon_0},
\]

up to a pure number. Since 1 cm² is \(10^{14}\) nm², the density is \(n=0.100\) nm⁻². With \(e/\varepsilon_0=18.095\) V nm, the estimate is 1.81 V/nm.

In the periodic cell, the background between the sheet and height \(z\) contains a fraction \(z/L\) of the compensating charge. It should therefore change the field by about \((en/\varepsilon_0)(z/L)\). This is not small when \(z\) is a sizeable part of \(L\).

## Exact field of the isolated sheet

Treat the sheet as infinite and uniform. Rotation about any normal leaves it unchanged, so the field has no sideways component. Sliding the sheet in its own plane also changes nothing, so the field depends on \(z\) alone. Reflection in the sheet gives \(E(-z)=-E(z)\).

Apply Gauss's law to a box with caps of area \(A\) at heights \(+z\) and \(-z\). The side walls carry no flux. The outward normal is \(+z\) on the upper cap and \(-z\) on the lower one, so

\[
E(z)A-E(-z)A=2E(z)A=\frac{\sigma A}{\varepsilon_0}=-\frac{enA}{\varepsilon_0}.
\]

Dividing by \(2A\) gives, for \(z>0\),

\[
E(z)=-E_0,\qquad E(-z)=+E_0,\qquad E_0=\frac{en}{2\varepsilon_0}.
\]

The field points toward the sheet on both sides, as it must for negative charge. Numerically,

\[
E_0=\frac{0.100\times18.095}{2}\ \text{V/nm}=0.905\ \text{V/nm},
\]

which is 9.05 MV/cm.

The sheet's thickness does not alter this result. Divide the sheet into thin layers with densities \(n_i\) that add up to \(n\). Above all of them, each layer contributes \(-en_i/(2\varepsilon_0)\), whatever its height, and the sum is \(-E_0\). Below all of them the sum is \(+E_0\). An uneven charge profile can shift the potential of one side relative to the other, but it leaves the outside field unchanged.

The atomic lattice makes the density vary within the plane. Consider a ripple \(\sigma_1\cos Gx\) with \(G=2\pi/a\). Its potential must obey Laplace's equation outside the sheet and vanish far away, so it has the form \(B\cos(Gx)e^{-G|z|}\). The normal field is minus the \(z\)-derivative of this potential. It equals \(+GB\cos Gx\) just above the sheet and \(-GB\cos Gx\) just below. The jump, \(2GB\cos Gx\), must equal \((\sigma_1/\varepsilon_0)\cos Gx\), so \(GB=\sigma_1/(2\varepsilon_0)\). The ripple in the normal field at height \(z>0\) is then

\[
\frac{\sigma_1}{2\varepsilon_0}\cos(Gx)\,e^{-2\pi z/a}.
\]

Even if \(\sigma_1\) is as large as \(\sigma\), the ripple 1 nm above the plane that carries it is \(6\times10^{-7}\) of \(E_0\). In a sheet 0.5 nm thick that plane may lie at the upper face, 0.25 nm above the middle. At 1 nm from the middle the ripple is then \(2\times10^{-5}\) of \(E_0\), which is still negligible.

## What a finite flake changes

Coulomb's law gives the field on the axis of a uniformly charged disc. A ring of radius \(r\) and width \(dr\) carries charge \(2\pi r\sigma\,dr\) at distance \(\sqrt{r^2+z^2}\). The sideways parts cancel around the ring, and the factor \(z/\sqrt{r^2+z^2}\) selects the normal part:

\[
E(z)=\frac{\sigma z}{2\varepsilon_0}\int_0^R\frac{r\,dr}{(r^2+z^2)^{3/2}}
=\frac{\sigma z}{2\varepsilon_0}\left[-\frac{1}{\sqrt{r^2+z^2}}\right]_0^R .
\]

For \(z>0\), inserting the limits and \(\sigma/(2\varepsilon_0)=-E_0\) gives

\[
E(z)=-E_0\left(1-\frac{z}{\sqrt{z^2+R^2}}\right).
\]

When \(R\) is much larger than \(z\), this returns \(-E_0\). At \(z=1\) nm above the centre of the flake, the magnitude is lower than \(E_0\) by 0.1 per cent. At heights comparable with \(R\), the infinite-sheet result fails.

The potential at the centre, relative to infinity, is

\[
\phi(0)=\frac{1}{4\pi\varepsilon_0}\int_0^R\frac{2\pi r\sigma\,dr}{r}
=\frac{\sigma R}{2\varepsilon_0}=-E_0R=-905\ \text{V}.
\]

At a fixed uniform density, the field close to the centre hardly depends on flake size, but the potential needed to charge the flake grows with \(R\).

The uniform density is an assumption. The potential of a uniform disc is more negative at the centre than at the rim, so mobile electrons are pushed outward until the charge has gathered toward the rim. The density at the centre is then below the average over the flake. The field just above the centre is still \(en/(2\varepsilon_0)\), provided \(n\) is the local density there, and \(-905\) V becomes only an estimate of the flake's potential.

## Exact field in the charged periodic cell

The background has charge density \(+en/L\). Away from the sheet, Gauss's law in one dimension reads

\[
\frac{dE}{dz}=\frac{en}{\varepsilon_0L}=\frac{2E_0}{L}.
\]

Across the sheet the field jumps by \(-en/\varepsilon_0=-2E_0\). Reflection symmetry divides the jump equally, so \(E=-E_0\) just above the sheet. Integrating upward from there,

\[
E_{\text{cell}}(z)=-E_0+\frac{2E_0z}{L}
=-E_0\left(1-\frac{2z}{L}\right),\qquad 0<z<\frac L2 .
\]

The field vanishes at \(z=L/2\), halfway between neighbouring sheets, as symmetry requires. At 1 nm,

\[
L=3\ \text{nm}:\quad E_{\text{cell}}=-0.905\left(1-\tfrac23\right)=-0.302\ \text{V/nm},
\]

\[
L=10\ \text{nm}:\quad E_{\text{cell}}=-0.905\left(1-\tfrac15\right)=-0.724\ \text{V/nm}.
\]

Neither value is the isolated field. To recover it, add \(-2E_0z/L\), which removes the known contribution \(+2E_0z/L\). The added terms are \(-0.603\) and \(-0.181\) V/nm, and both sums are \(-0.905\) V/nm.

For a sheet with an uneven profile, \(z\) must be measured from the centre of its excess charge. A layer at height \(z_i\) contributes \(-(en_i/2\varepsilon_0)[1-2(z-z_i)/L]\) above itself. Summing over the layers replaces \(z_i\) by its charge-weighted mean. A neutral dipole in the sheet shifts this centre and must be included in it.

This correction restores the field of a given charge density. It does not let the density readjust to the isolated field, nor does it correct the total energy of the cell.

The background also changes the electron's potential energy \(U\). The force on an electron is \(-eE=-dU/dz\), so \(dU/dz=eE\). Above an isolated sheet, \(U\) falls at the constant rate \(eE_0\). In the cell, the fall from the sheet to the mid-plane is

\[
\int_0^{L/2}eE_0\left(1-\frac{2z}{L}\right)dz
=eE_0\left(\frac L2-\frac L4\right)=\frac{eE_0L}{4}.
\]

This is 0.679 eV for \(L=3\) nm and 2.26 eV for \(L=10\) nm. With \(W=4\) eV held fixed, the mid-plane energy reaches the Fermi level at

\[
L=\frac{4W}{eE_0}=17.7\ \text{nm}.
\]

Enlarging the cell therefore brings the raw field nearer to the isolated value, but it eventually makes the vacuum region attractive to electrons. A state confined there lies above the minimum of \(U\), so it can fill only at a somewhat larger \(L\).

## Can the isolated sheet keep its charge?

Outside the isolated sheet, the potential energy measured from the Fermi level is \(W-eE_0z\). It reaches zero at

\[
z_{\text e}=\frac{W}{eE_0}=\frac{4}{0.905}\ \text{nm}=4.42\ \text{nm}.
\]

Beyond this distance an electron at the Fermi level is classically allowed. The charged sheet is at best metastable, and its lifetime depends on tunnelling through the barrier. In the semiclassical approximation the transmission is roughly \(e^{-S}\), where, for the free-electron mass \(m\),

\[
S=\frac{2\sqrt{2m}}{\hbar}\int_0^{z_{\text e}}\sqrt{W-eE_0z}\,dz .
\]

Set \(u=W-eE_0z\), so \(dz=-du/(eE_0)\). The integral becomes \((eE_0)^{-1}\int_0^W\sqrt u\,du=2W^{3/2}/(3eE_0)\), and

\[
S=\frac{4\sqrt{2m}\,W^{3/2}}{3\hbar eE_0}=60.4 .
\]

The escaping electron is also attracted by the charge it induces in the sheet. For a perfect metal, the image lies at distance \(2z\) and the attractive force is \(e^2/[4\pi\varepsilon_0(2z)^2]\). Integrating this force from \(z\) to infinity lowers the potential energy by \(C/z\), with \(C=e^2/(16\pi\varepsilon_0)\). Numerical integration of the semiclassical exponent between the new turning points gives \(S=53.3\). An atomically thin sheet screens less completely than a perfect metal, so this barrier is lowered too much.

For a rough escape rate, let the electron move across the thickness with the speed \(v=\pi\hbar/(mt)\) of the lowest state in a box. A round trip has length \(2t\), giving \(\nu=v/(2t)=\pi\hbar/(2mt^2)=7\times10^{14}\) round trips per second. Each round trip meets both faces, so the rate per electron is \(2\nu e^{-S}\). With the image force included, it is about \(10^{-8}\) per second for \(W=4\) eV. Recalculating \(S\) for 3.5 and 4.5 eV gives about \(8\times10^{-4}\) and \(7\times10^{-14}\) per second. Half an electronvolt thus changes the rate by several powers of ten, and these figures are orders of magnitude at best.

These rates describe a flat interior with density \(n\). At the rim of the flake the answer is different. The flake holds \(n\pi R^2=3.14\times10^5\) excess electrons. On an ideally conducting, very thin disc they settle at one common potential, \(-\pi E_0R/4=-711\) V. In the plane of the disc, at distance \(d\) beyond the rim, the standard electrostatic solution is this potential multiplied by \((2/\pi)\arcsin[R/(R+d)]\). For \(d\) much smaller than \(R\), an electron's potential energy has therefore fallen by

\[
\frac{eE_0R}{2}\sqrt{\frac{2d}{R}} .
\]

At \(d=0.5\) nm, one sheet thickness, the fall is 14 eV, well above \(W\). The finite thickness softens the field at the rim, but the barrier there is still only a few tenths of a nanometre wide, against 4.42 nm above the interior. Electrons tunnel out quickly, so this flake cannot keep the stated charge. The low rates above apply only far from any edge.

In the interior, electrons may also pass over the barrier thermally. The barrier \(W-eE_0z-C/z\) is highest where \(eE_0=C/z^2\), or \(z=\sqrt{C/(eE_0)}\). Substitution gives a height \(W-2\sqrt{CeE_0}=2.86\) eV. At 300 K, \(k_BT=0.0259\) eV, so the thermal exponent is 111. This is about twice the tunnelling exponent, and the thermal exponential factor is far smaller.

The anisotropic masses affect the filling of the band, not \(E_0\). For a single valley, the filled ellipse in wavevector space has area \(2\pi m_dE_F/\hbar^2\), where \(m_d\) is the geometric mean of the two masses, here 0.432 free-electron masses. Two spin states and a density \(1/(2\pi)^2\) of wavevectors per unit area give \(n=m_dE_F/(\pi\hbar^2)\). Hence \(E_F=0.055\) eV at zero temperature, or \(2.1\,k_BT\) at 300 K. The electron gas is moderately degenerate, and \(E_F\) is small compared with \(W\).

## Comparison of the estimate and the exact result

The scaling estimate of 1.81 V/nm is twice the exact field of 0.905 V/nm. It has the right dependence on \(n\) and correctly predicts no dependence on \(z\), but dimensions cannot show that the flux is shared between two sides. The factor matters in part (c): since \(S\) for the triangular barrier is proportional to \(1/E_0\), using the estimate in place of \(E_0\) would halve the exponent of 60.4.

For the periodic cell, the estimated background contribution \((en/\varepsilon_0)(z/L)\) equals the exact term \(2E_0z/L\). Here no factor of two is lost, because the background between the sheet and height \(z\) directly sets the change in field between those two heights.

The estimate is also the exact field in a different arrangement. Place a wide gate with charge \(+en\) per unit area below the sheet, with vacuum between them. In the gap, the gate's field points up, away from its positive charge, and the sheet's field points up, toward its negative charge. They add to \(2E_0=1.81\) V/nm. Above the sheet they are opposite and cancel.

A gated black-phosphorus channel is closer to this second arrangement than to an isolated sheet. A density of \(10^{13}\) per cm² corresponds to strong gating, whereas a free flake at a potential of minus several hundred volts is far from normal device conditions. The assumption that a device breaks is isolation. If one gate supplies all the balancing charge through an oxide of relative permittivity 3.9, the oxide field is \(1.81/3.9=0.464\) V/nm, and the field on the open side is close to zero instead of 0.905 V/nm, provided the oxide is much thinner than the flake is wide. The oxide field is about 0.46 of a rough breakdown field of 1 V/nm. Trapped charge or a second gate would change how the flux is divided.
